**Green-Kubo conductivity under a change of atomic energies**

The program tests that replacing the volume-integrated heat flux J by J + dP/dt leaves the thermal conductivity κ unchanged when the vector P has finite variance. For a many-body potential, it asserts that the flux formula matches the rate of the energy moment of a free cluster, and that an antisymmetric transfer of energy between atoms changes the flux by dP/dt in a periodic cell. For a harmonic Ge-Te chain with random velocity reversals, it asserts local energy conservation, equal long-time conductivities for three energy partitions, and the finite-time bound derived from the variance of P. A separate calculation with two heat baths, which needs no energy partition, provides a comparison. The program further asserts that an undamped P spoils convergence of the ordinary integral but not of the mean-square form. For mobile atoms, it tests how a shifted energy zero affects the bare energy coefficient and the conductivity at zero particle current.

## Check in Python

```python
"""
Result under test: Green-Kubo heat conductivity is unchanged by J -> J + dP/dt
when P has finite variance. J is the volume-integrated heat flux. P arises when
energy is reassigned between nearby atoms by antisymmetric transfers.
Chain model: s = bond stretch, v = atom velocity, random reversals v -> -v.
An observable is a symmetric matrix A, meaning y^T A y with y = (s, v).
'share' moves bond energy: Ge gets 1/2 + share, Te gets 1/2 - share.
Internal chain units: atomic mass unit, nm, ps, K.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid
from scipy.sparse import csr_matrix, diags, identity, kron
from scipy.sparse.linalg import splu

# ---------- many-body atomic energies in a periodic cell (reduced units) ----------
rng = np.random.default_rng(7)
BOX, CUTOFF, STEP = 1.8, 0.42, 1e-5


def atomic_energies(pos, kind, gauge):
    """Atomic energies, gauge vector P and nearest-image separations."""
    sep = pos[:, None] - pos[None]
    sep -= BOX * np.round(sep / BOX)
    near = np.clip(1 - (sep**2).sum(-1) / CUTOFF**2, 0, None)**4
    np.fill_diagonal(near, 0)
    density = near @ (1 + 0.5 * kind)
    energy = np.tanh((1 + 0.4 * kind) * density) + 0.3 * density**2
    transfer = near * (0.7 * (density[:, None] - density[None])
                       + 0.4 * (kind[:, None] - kind[None]))
    vector = 0.5 * np.einsum('ijk,ij->k', sep, transfer)
    return energy + gauge * transfer.sum(1), vector, sep


def atomistic_flux(pos, vel, mass, kind, gauge):
    energy, _, sep = atomic_energies(pos, kind, gauge)
    total = (0.5 * mass * (vel**2).sum(1) + energy) @ vel
    for j in range(len(pos)):
        move = np.zeros_like(pos)
        move[j] = STEP * vel[j]
        rate = (atomic_energies(pos + move, kind, gauge)[0]
                - atomic_energies(pos - move, kind, gauge)[0]) / (2 * STEP)
        total = total + rate @ sep[:, j]
    return total


count = 48
pos = rng.uniform(0, BOX, (count, 3))
vel = rng.normal(size=(count, 3))
kind = np.arange(count) % 2
mass = 1.0 + 0.7 * kind
flux_plain = atomistic_flux(pos, vel, mass, kind, 0.0)
flux_gauged = atomistic_flux(pos, vel, mass, kind, 1.0)
vector_rate = (atomic_energies(pos + STEP * vel, kind, 1.0)[1]
               - atomic_energies(pos - STEP * vel, kind, 1.0)[1]) / (2 * STEP)
gauge_size = np.linalg.norm(vector_rate)
gauge_error = np.linalg.norm(flux_gauged - flux_plain - vector_rate) / gauge_size
assert 4 * CUTOFF < BOX and gauge_size > 1e-2
assert gauge_error < 1e-5
energy_change = abs(atomic_energies(pos, kind, 1.0)[0].sum()
                    - atomic_energies(pos, kind, 0.0)[0].sum())
assert energy_change < 1e-10

# A free cluster has a well-defined energy moment, whose rate must be the flux.
few = 14
cpos, cvel, cmass, ckind = 0.45 * pos[:few], vel[:few], mass[:few], kind[:few]
force = np.zeros_like(cpos)
for i in range(few):
    for axis in range(3):
        move = np.zeros_like(cpos)
        move[i, axis] = STEP
        force[i, axis] = -(atomic_energies(cpos + move, ckind, 0)[0].sum()
                           - atomic_energies(cpos - move, ckind, 0)[0].sum()) / (2 * STEP)
cluster_error = 0.0
for gauge in (0.0, 1.0):
    moments = []
    for sign in (1, -1):
        p = cpos + sign * STEP * cvel
        u = cvel + sign * STEP * force / cmass[:, None]
        site = 0.5 * cmass * (u**2).sum(1) + atomic_energies(p, ckind, gauge)[0]
        moments.append(site @ p)
    direct = (moments[0] - moments[1]) / (2 * STEP)
    formula = atomistic_flux(cpos, cvel, cmass, ckind, gauge)
    cluster_error = max(cluster_error,
                        np.linalg.norm(direct - formula) / np.linalg.norm(direct))
assert cluster_error < 1e-5

# ---------- chain with energy-conserving velocity reversals ----------
ENERGY = sc.atomic_mass * 1e6                 # J per internal energy unit
KB = sc.k / ENERGY
SPRING = 1e-24 / sc.atomic_mass               # internal units per N/m
TEMP, REVERSAL = 300.0, 1.0                   # K, 1/ps
AREA = 0.09                                  # nm^2 per chain
TO_SI = ENERGY * 1e3 / (AREA * 1e-18)         # to W/(m K)
SMALL_RATE = 1e-6                            # 1/ps, long-time regulator
masses = np.array([72.63, 127.60])
springs_si = np.array([24.0, 12.0])
bonds = np.array([0.28, 0.32])


def reversal_rates(stretches, atoms):
    rates = np.zeros((stretches + atoms,) * 2)
    rates[:stretches, stretches:] = -2 * REVERSAL
    rates[stretches:, :stretches] = -2 * REVERSAL
    rates[stretches:, stretches:] = -4 * REVERSAL * (1 - np.eye(atoms))
    return rates


def make_ring(mass_pair, spring_pair, bond_pair, n):
    m, k, a = (np.tile(x, n // 2) for x in (mass_pair, spring_pair, bond_pair))
    diff = np.roll(np.eye(n), 1, axis=1) - np.eye(n)
    zero = np.zeros((n, n))
    motion = np.block([[zero, diff], [-(diff.T * k) / m[:, None], zero]])
    one, mt = identity(2 * n), csr_matrix(motion.T)
    generator = (kron(mt, one) + kron(one, mt)
                 + diags(reversal_rates(n, n).ravel())).tocsr()
    solver = splu((SMALL_RATE * identity(4 * n * n) - generator).tocsc())
    cov = KB * TEMP * np.concatenate([1 / k, 1 / m])
    return SimpleNamespace(n=n, m=m, k=k, a=a, motion=motion, generator=generator,
                           solver=solver, cov=cov, length=a.sum())


def bond_current(ring, b, share):
    """Energy current through bond b for the chosen energy partition."""
    n, left = ring.n, 0.5 + share * (-1)**b
    form = np.zeros((2 * n, 2 * n))
    form[b, n + (b + 1) % n] = -ring.k[b] * left
    form[b, n + b] = -ring.k[b] * (1 - left)
    return (form + form.T) / 2


def chain_flux(ring, share):
    return sum(ring.a[b] * bond_current(ring, b, share) for b in range(ring.n))


def weight(ring, form):
    return 2 * ring.cov[:, None] * form * ring.cov[None]


def conductivity(ring, share):
    """Long-time Green-Kubo limit times chain area, internal units."""
    form = chain_flux(ring, share)
    integral = weight(ring, form).ravel() @ ring.solver.solve(form.ravel())
    return integral / (ring.length * KB * TEMP**2)


# Equal atoms and bonds: at share 0 the flux decays at one rate, giving a closed answer.
equal = make_ring([100.0] * 2, [16.0 * SPRING] * 2, [0.3] * 2, 12)
closed = KB * 16.0 * SPRING * 0.3 / (4 * REVERSAL * 100.0)
equal_values = [conductivity(equal, x) for x in (0.0, 0.5)]
assert np.allclose(equal_values, closed, rtol=1e-5)

ring = make_ring(masses, springs_si * SPRING, bonds, 32)
n, extreme = ring.n, 2.0

# Local energy conservation for an unequal partition.
for i in (4, 7):
    before, site = (i - 1) % n, np.zeros((2 * n, 2 * n))
    site[n + i, n + i] = ring.m[i] / 2
    site[i, i] = (0.5 + 0.5 * (-1)**i) * ring.k[i] / 2
    site[before, before] = (0.5 - 0.5 * (-1)**before) * ring.k[before] / 2
    gain = (ring.generator @ site.ravel()).reshape(2 * n, 2 * n)
    inflow = bond_current(ring, before, 0.5) - bond_current(ring, i, 0.5)
    assert np.allclose(gain, inflow, atol=1e-8 * ring.k.max())

# The changed partition adds the time derivative of P to the chain flux.
signs = (-1.0)**np.arange(n)
p_form = np.diag(np.concatenate([-extreme * signs * ring.a * ring.k / 2, np.zeros(n)]))
form0, form1 = chain_flux(ring, 0.0), chain_flux(ring, extreme)
assert np.allclose(ring.generator @ p_form.ravel(), (form1 - form0).ravel(),
                   atol=1e-8 * ring.k.max())
p_sigma = np.sqrt((weight(ring, p_form) * p_form).sum())

shares = (0.0, 0.5, extreme)
limits = np.array([conductivity(ring, x) for x in shares])
assert np.ptp(limits) / limits[0] < 1e-5

# Time evolution of both fluxes and their equilibrium correlations.
dt, steps = 0.004, 5000
state = np.column_stack([form0.ravel(), form1.ravel()])
weights = np.column_stack([weight(ring, form0).ravel(), weight(ring, form1).ravel()])
corr = np.empty((steps + 1, 2))
G = ring.generator
for step in range(steps + 1):
    corr[step] = (weights * state).sum(0)
    if step < steps:
        k1 = G @ state
        k2 = G @ (state + dt / 2 * k1)
        k3 = G @ (state + dt / 2 * k2)
        k4 = G @ (state + dt * k3)
        state = state + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
time = dt * np.arange(steps + 1)
plain = cumulative_trapezoid(corr, time, axis=0, initial=0)
first = cumulative_trapezoid(corr * time[:, None], time, axis=0, initial=0)
square = 2 * (time[:, None] * plain - first)       # mean-square integrated flux
norm = ring.length * KB * TEMP**2
running = plain / norm
finite = square[1:] / (2 * norm * time[1:, None])
bound = ((4 * p_sigma * np.sqrt(np.maximum(square[1:, 0], 0)) + 4 * p_sigma**2)
         / (2 * norm * time[1:]))
gap = np.abs(finite[:, 1] - finite[:, 0])
assert np.all(gap <= bound * (1 + 1e-6))
# Time stepping and the finite end time limit this comparison.
assert np.allclose(running[-1], limits[0], rtol=2e-3)

# Independent road: steady heat flow between baths, without an energy partition.
atoms, friction, hot, cold = 60, 2.0, 310.0, 290.0
links = atoms - 1
om = np.tile(masses, atoms // 2)
ok = np.tile(springs_si * SPRING, atoms // 2)[:links]
od = np.eye(atoms)[1:] - np.eye(atoms)[:-1]
drift = np.block([[np.zeros((links, links)), od],
                  [-(od.T * ok) / om[:, None], np.zeros((atoms, atoms))]])
noise = np.zeros_like(drift)
for index, bath in ((0, hot), (atoms - 1, cold)):
    place = links + index
    drift[place, place] -= friction
    noise[place, place] = 2 * friction * KB * bath / om[index]
one, sd = identity(len(drift)), csr_matrix(drift)
steady = (kron(sd, one) + kron(one, sd)
          + diags(reversal_rates(links, atoms).ravel())).tocsc()
covariance = splu(steady).solve(-noise.ravel()).reshape(drift.shape)
currents = np.array([-ok[b] * covariance[b, links + b + 1] for b in range(links)])
assert np.ptp(currents) < 1e-6 * abs(currents.mean())
local_temp = om * np.diag(covariance)[links:] / KB
middle = np.arange(20, 41, 2)
slope = np.polyfit(middle / 2 * bonds.sum(), local_temp[middle], 1)[0]
bath_value = -currents.mean() / slope
# Both finite chain length and the finite ring allow a small difference.
assert abs(bath_value / limits[0] - 1) < 0.03

# ---------- undamped P: ordinary integral against mean-square form ----------
phase = 2 * np.pi * np.arange(64) / 64
omega, late = 10.0, np.linspace(100, 101, 401)
p_start = np.sqrt(2) * np.cos(phase)
p_rate = -np.sqrt(2) * omega * np.sin(phase)
p_late = np.sqrt(2) * np.cos(omega * late[:, None] + phase)
ordinary = (p_rate * (p_late - p_start)).mean(1)
mean_square = ((p_late - p_start)**2).mean(1) / (2 * late)
assert np.abs(ordinary).max() > 0.9 * omega and mean_square.max() < 0.021

# ---------- mobile atoms in a rigid host: shifted energy zero ----------
# Unit density, mass, thermal energy and velocity relaxation rate.
speed = np.linspace(-12, 12, 8001)
dv = speed[1] - speed[0]


def maxwell(t):
    return np.exp(-speed**2 / (2 * t)) / np.sqrt(2 * np.pi * t)


f0, kinetic = maxwell(1.0), speed**2 / 2
df = (maxwell(1 + 1e-4) - maxwell(1 - 1e-4)) / 2e-4
density_slope = -(speed**2 * df).sum() / (speed**2 * f0).sum()
kinetic_kappa = (kinetic * speed**2 * (df + density_slope * f0)).sum() * dv
shift_ev, liquid_temp = 0.1, 900.0
shift = shift_ev * sc.e / (sc.k * liquid_temp)
bare, corrected = [], []
for c in (0.0, shift):
    lee = (f0 * speed**2 * (kinetic + c)**2).sum() * dv
    len_ = (f0 * speed**2 * (kinetic + c)).sum() * dv
    lnn = (f0 * speed**2).sum() * dv
    bare.append(lee)
    corrected.append(lee - len_**2 / lnn)
assert np.allclose(corrected, kinetic_kappa, rtol=1e-5)
assert bare[1] > 1.5 * bare[0]

# ---------- sizes of neglected effects ----------
omega_max = np.abs(np.linalg.eigvals(ring.motion).imag).max()
x = sc.hbar * omega_max * 1e12 / (sc.k * TEMP)
heat_factor = x**2 * np.exp(x) / np.expm1(x)**2
strain = np.sqrt(sc.k * TEMP / springs_si) * 1e9 / bonds
series = 1 / (1 / (springs_si * SPRING)).sum()
sound = bonds.sum() * np.sqrt(series / masses.sum())
free_path = sound / (2 * REVERSAL)
sigma_e = 3e5
electronic = np.pi**2 / 3 * (sc.k / sc.e)**2 * sigma_e * TEMP
diffusion = 4e-9
hop_time = (bonds.mean() * 1e-9)**2 / (6 * diffusion) * 1e12

print(f"periodic many-body test: atoms = {count}")
print(f"relative error of gauge identity = {gauge_error:.1e}")
print(f"|dP/dt| / |J| in that test = {gauge_size/np.linalg.norm(flux_plain):.3f}")
print(f"relative error of cluster flux = {cluster_error:.1e}")
print(f"masses Ge, Te = {masses[0]:.2f}, {masses[1]:.2f} u")
print(f"springs short, long = {springs_si[0]:.0f}, {springs_si[1]:.0f} N/m")
print(f"bonds short, long = {bonds[0]:.2f}, {bonds[1]:.2f} nm")
print(f"temperature = {TEMP:.0f} K; reversal rate = {REVERSAL:.1f} 1/ps")
print(f"area per chain = {AREA:.2f} nm^2")
print(f"ring: {n} atoms, length = {ring.length:.2f} nm")
print(f"equal-atom check: closed kappa = {closed*TO_SI:.5f} W/(m K)")
for share, value in zip((0.0, 0.5), equal_values):
    print(f"equal-atom check: share {share:.1f}, kappa = {value*TO_SI:.5f} W/(m K)")
for share, value in zip(shares, limits):
    print(f"Ge-Te chain: share {share:.1f}, kappa = {value*TO_SI:.6f} W/(m K)")
print(f"largest relative change of kappa = {np.ptp(limits)/limits[0]:.1e}")
print(f"two-bath kappa = {bath_value*TO_SI:.4f} W/(m K)")
print(f"two-bath / Green-Kubo = {bath_value/limits[0]:.4f}")
print(f"bath chain: {atoms} atoms, {hot:.0f} K and {cold:.0f} K")
print(f"standard deviation of P, share 2 = {p_sigma*ENERGY/sc.e:.4f} eV nm")
print(f"zero-time flux variance ratio, share 2 / 0 = {corr[0,1]/corr[0,0]:.3f}")
print("finite-time kappa from mean square, W/(m K):")
for moment in (1, 5, 20):
    i = round(moment / dt) - 1
    print(f"t={moment} ps: share 0 {finite[i,0]*TO_SI:.5f}, share 2 "
          f"{finite[i,1]*TO_SI:.5f}, gap {gap[i]*TO_SI:.5f}, bound {bound[i]*TO_SI:.4f}")
print(f"ordinary integrals at 20 ps, share 0 and 2 = {running[-1,0]*TO_SI:.5f}, "
      f"{running[-1,1]*TO_SI:.5f} W/(m K)")
print("undamped P: unit variance, angular frequency 10, times 100 to 101 (reduced)")
print(f"largest ordinary integral = {np.abs(ordinary).max():.3f} (reduced)")
print(f"largest mean-square form = {mean_square.max():.4f} (reduced)")
print(f"mobile atoms: energy shift = {shift_ev:.1f} eV at {liquid_temp:.0f} K")
print(f"shift / thermal energy = {shift:.4f}")
print(f"bare coefficient before, after = {bare[0]:.4f}, {bare[1]:.4f} (reduced)")
print(f"zero-current kappa before, after = {corrected[0]:.4f}, {corrected[1]:.4f} (reduced)")
print(f"kinetic zero-current kappa = {kinetic_kappa:.4f} (reduced)")
print(f"highest phonon energy / thermal energy = {x:.3f}")
print(f"quantum heat-capacity factor of that mode = {heat_factor:.3f}")
print(f"rms thermal strain short, long = {100*strain[0]:.1f}, {100*strain[1]:.1f} percent")
print(f"sound speed = {sound:.2f} nm/ps; mean free path = {free_path:.2f} nm")
print(f"rough electrical conductivity input = {sigma_e:.0e} S/m")
print(f"estimated electronic kappa = {electronic:.2f} W/(m K)")
print(f"rough liquid diffusion input = {diffusion:.0e} m^2/s")
print(f"time to diffuse one mean bond = {hop_time:.1f} ps")
print("every check passed")
```

Running it gives:

```
periodic many-body test: atoms = 48
relative error of gauge identity = 4.6e-08
|dP/dt| / |J| in that test = 0.040
relative error of cluster flux = 8.4e-10
masses Ge, Te = 72.63, 127.60 u
springs short, long = 24, 12 N/m
bonds short, long = 0.28, 0.32 nm
temperature = 300 K; reversal rate = 1.0 1/ps
area per chain = 0.09 nm^2
ring: 32 atoms, length = 9.60 nm
equal-atom check: closed kappa = 1.10860 W/(m K)
equal-atom check: share 0.0, kappa = 1.10859 W/(m K)
equal-atom check: share 0.5, kappa = 1.10859 W/(m K)
Ge-Te chain: share 0.0, kappa = 0.790932 W/(m K)
Ge-Te chain: share 0.5, kappa = 0.790932 W/(m K)
Ge-Te chain: share 2.0, kappa = 0.790932 W/(m K)
largest relative change of kappa = 9.0e-08
two-bath kappa = 0.7910 W/(m K)
two-bath / Green-Kubo = 1.0001
bath chain: 60 atoms, 310 K and 290 K
standard deviation of P, share 2 = 0.0622 eV nm
zero-time flux variance ratio, share 2 / 0 = 14.804
finite-time kappa from mean square, W/(m K):
t=1 ps: share 0 0.46574, share 2 0.53700, gap 0.07126, bound 0.7718
t=5 ps: share 0 0.71558, share 2 0.72995, gap 0.01437, bound 0.3623
t=20 ps: share 0 0.77210, share 2 0.77576, gap 0.00366, bound 0.1782
ordinary integrals at 20 ps, share 0 and 2 = 0.79094, 0.79103 W/(m K)
undamped P: unit variance, angular frequency 10, times 100 to 101 (reduced)
largest ordinary integral = 10.000 (reduced)
largest mean-square form = 0.0200 (reduced)
mobile atoms: energy shift = 0.1 eV at 900 K
shift / thermal energy = 1.2894
bare coefficient before, after = 3.7500, 9.2807 (reduced)
zero-current kappa before, after = 1.5000, 1.5000 (reduced)
kinetic zero-current kappa = 1.5000 (reduced)
highest phonon energy / thermal energy = 0.551
quantum heat-capacity factor of that mode = 0.975
rms thermal strain short, long = 4.7, 5.8 percent
sound speed = 2.94 nm/ps; mean free path = 1.47 nm
rough electrical conductivity input = 3e+05 S/m
estimated electronic kappa = 2.20 W/(m K)
rough liquid diffusion input = 4e-09 m^2/s
time to diffuse one mean bond = 3.8 ps
every check passed
```

With the total stretch of the ring varying between runs as in thermal equilibrium, all three partitions give 0.791 W/(m K), although the most extreme one raises the flux variance by a factor of 14.8. The two-bath calculation also gives 0.791 W/(m K). The time step of 0.004 ps leaves an error of about 0.0001 W/(m K) in the finite-time values for share 2, which accounts for the small difference between the two ordinary integrals at 20 ps. For mobile atoms, the shifted energy zero changes the bare energy coefficient from 3.75 to 9.28 in reduced units, while the conductivity at zero particle current stays at 1.50.
